# Twofold Tunneling Anisotropy from Linear Rashba and Dresselhaus Coupling

## The situation

A tunnel junction has one ferromagnetic electrode, a barrier and a normal metal. Turning the magnetization in the plane of the layers changes no relative angle between two magnets, since there is only one. The resistance can still change, because spin-orbit coupling ties the electron spin to the crystal axes. The question is how this change depends on the Rashba strength $\alpha$ and the Dresselhaus strength $\beta$.

For couplings linear in the in-plane wavevector, the leading twofold part of the conductance is proportional to $\alpha\beta$. This appendix derives the law and its coefficient for a thick barrier. It also shows that the coefficient must not be carried over to the bulk Dresselhaus operator, which contains $k_z^2$: there, in a flat barrier with a Rashba coupling uniform in depth, the dominant contribution cancels.

## Model and conventions

The ferromagnet fills $z<0$, the barrier $0<z<d$, the normal metal $z>d$. The in-plane wavevector $\mathbf k=(k_x,k_y)$ is conserved, and the in-plane dispersion is isotropic. The magnetization direction is $\mathbf n=(\cos\varphi,\sin\varphi,0)$, with $\varphi$ measured from [100]. Bias is small, temperature is zero, and scattering, orbital magnetic effects and spin-orbit coupling in the electrodes are left out. In the barrier

$$\mathbf w\cdot\boldsymbol\sigma=\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y),$$

so $w_x=\alpha k_y+\beta k_x$ and $w_y=-\alpha k_x-\beta k_y$. This term contains no $z$ derivative, so it does not alter the current operator along $z$.

Let $V$ be the barrier height above the Fermi energy, $m_b$ the barrier mass and $b=2m_b/\hbar^2$. With $\mathbf u=b\mathbf w$, the barrier equation at the Fermi energy is

$$\psi''=Q^2\psi,\qquad Q^2=\kappa^2+\mathbf u\cdot\boldsymbol\sigma,\qquad \kappa^2=bV+k^2 .$$

Continuity of $\psi$ and of $\psi'/m$ joins the regions. Multiplying the second condition by $m_b$ replaces each lead wavevector by

$$v_s=\frac{m_b}{m_{\rm lead}}\sqrt{k_s^2-k^2},\qquad s=\uparrow,\downarrow,R,$$

where $k_s$ is the Fermi wavevector. With $\bar v=(v_\uparrow+v_\downarrow)/2$ and $\nu=(v_\uparrow-v_\downarrow)/2$, the ferromagnet is described by the matrix $K=\bar v+\nu\,\mathbf n\cdot\boldsymbol\sigma$. All $v_s$ are taken real.

## Why the product appears

Write $k_\pm=k_x\pm ik_y$ and $w_+=w_x+iw_y$. Substitution gives

$$w_+=\alpha(k_y-ik_x)+\beta(k_x-ik_y)=Ak_++Bk_-,\qquad A=-i\alpha,\quad B=\beta .$$

For the moment let $A$ and $B$ be any complex numbers. Two changes of variable leave the conductance $G$ unchanged.

1. Rotating the integration variable $\mathbf k$ by $\eta$ sends $A\to Ae^{i\eta}$, $B\to Be^{-i\eta}$. The kinetic energy is isotropic, so $G$ is the same.
2. Rotating spin about $z$ by $\chi$ multiplies $A$, $B$ and $e^{i\varphi}$ by $e^{i\chi}$. Spin enters through $\mathbf w$ and $\mathbf n$ alone, so $G$ is again the same.

Assume that $G$ has a power series in the couplings. A term with net powers $p$ of $A$ and $q$ of $B$ (a conjugate counts as minus one), multiplied by $e^{im\varphi}$, survives if $p-q=0$ and $p+q+m=0$. Hence $q=p$ and $m=-2p$. The angular dependence therefore enters through powers of

$$AB\,e^{-2i\varphi}=-i\alpha\beta\,e^{-2i\varphi}$$

and its conjugate, with coefficients that depend on $\alpha^2$ and $\beta^2$.

A third map fixes the phase. Replace $k_y$ by $-k_y$ and turn spin by $\pi$ about $x$, which reverses $w_y$ and $n_y$. In $\mathbf w$ this changes $\alpha$ to $-\alpha$ and keeps $\beta$, so

$$G(\varphi;\alpha,\beta)=G(-\varphi;-\alpha,\beta).$$

A term $\alpha\beta\cos2\varphi$ would change sign and is forbidden, while $\alpha\beta\sin2\varphi$ is allowed. At the next harmonic, $\alpha^2\beta^2\cos4\varphi$ is allowed and $\alpha^2\beta^2\sin4\varphi$ is not. Thus

$$G=G_0+G_2\sin2\varphi+G_4\cos4\varphi+\dots,\qquad G_2=\alpha\beta F(\alpha^2,\beta^2),\quad G_4=O(\alpha^2\beta^2).$$

Within this linear model, either coupling alone gives no in-plane anisotropy. The argument also holds when the two couplings have different real depth profiles, because the phases of $A$ and $B$ do not depend on $z$. The value of $F$ does depend on the profiles.

## Transmission through a thick barrier

Let $a$ be the incident spinor amplitude, $r$ the reflected one, and $c$ the amplitude of the decaying wave $e^{-Qz}c$ at $z=0$. For a thick barrier the wave returning from the far side is dropped at this interface. Matching gives

$$c=a+r,\qquad iK(a-r)=-Qc .$$

Since $a-r=2a-c$, this becomes $(iK-Q)c=2iKa$. With $iK-Q=i(K+iQ)$,

$$c=2XKa,\qquad X=(K+iQ)^{-1}.$$

Incident flux is proportional to $a^\dagger Ka$, so the two unit-flux channels are $a=K^{-1/2}e_s$. Summing over them gives $\sum cc^\dagger=4XKX^\dagger$. Because $K$ and $Q$ are Hermitian, $K=\tfrac12[(K+iQ)+(K-iQ)]$ and $X^\dagger=(K-iQ)^{-1}$. Therefore

$$4XKX^\dagger=2(X+X^\dagger).$$

At $z=d$ the arriving wave $x=e^{-Qd}c$ creates a wave $y$ that decays back into the barrier and a transmitted wave $t$:

$$x+y=t,\qquad Q(y-x)=iv_Rt .$$

Eliminating $y=t-x$ gives $(Q-iv_R)t=2Qx$. The transmitted flux $v_Rt^\dagger t$ is then $c^\dagger f(Q)c$, with

$$f(q)=\frac{4v_Rq^2e^{-2qd}}{q^2+v_R^2},\qquad T=\mathrm{Tr}\,[f(Q)\,2(X+X^\dagger)] .$$

The eigenvalues of $Q$ are $q_\pm=\sqrt{\kappa^2\pm|\mathbf u|}$. Let $|\pm\rangle$ be its eigenvectors, $f_\pm=f(q_\pm)$ and $\mathsf c=\mathbf n\cdot\mathbf u/|\mathbf u|$. The diagonal elements of $K+iQ$ are $\bar v\pm\nu\mathsf c+iq_\pm$. Inverting a two-by-two matrix exchanges its diagonal elements and divides by the determinant $D$, so

$$T=4\,\mathrm{Re}\,\frac{f_+(\bar v-\nu\mathsf c+iq_-)+f_-(\bar v+\nu\mathsf c+iq_+)}{D}.$$

The off-diagonal elements of $K$ contribute $-\nu^2(1-\mathsf c^2)$ to the determinant. Combined with $\bar v^2-\nu^2\mathsf c^2$ this gives $v_\uparrow v_\downarrow$, and

$$D=v_\uparrow v_\downarrow-q_+q_-+i[\bar v(q_++q_-)-\nu\mathsf c(q_+-q_-)].$$

The error relative to $T$ is of order $e^{-2\kappa d}$. A numerical solution of the spinor equation with all reflections, at ten times the couplings of the example below, differs by at most $8.2\times10^{-5}$ for $d=8$ nm and $6.0\times10^{-7}$ for 12 nm.

## Expansion to second order

Set $\delta=(q_+-q_-)/2=|\mathbf u|/(2\kappa)+O(u^3)$. The mean of $q_\pm$ differs from $\kappa$ at order $u^2$, without dependence on $\mathsf c$. To the order needed for the orientation-dependent terms,

$$\text{numerator}\to2f(\bar v+i\kappa)-2\nu\mathsf c\,\delta f',\qquad D\to D_0-2i\nu\mathsf c\,\delta,$$

$$D_0=(v_\uparrow+i\kappa)(v_\downarrow+i\kappa),$$

where $f$ and $f'=df/dq$ are taken at $q=\kappa$. The inverse determinant is

$$\frac1D=\frac1{D_0}\left[1+\frac{2i\nu\mathsf c\,\delta}{D_0}-\frac{4\nu^2\mathsf c^2\delta^2}{D_0^2}+\dots\right].$$

Terms linear in $\mathsf c\,\delta$ are odd in $\mathbf k$ and vanish on angular averaging. The terms in $\mathsf c^2\delta^2$ are

$$4\,\mathrm{Re}\left\{-\frac{8f\nu^2(\bar v+i\kappa)}{D_0^3}-\frac{4i\nu^2f'}{D_0^2}\right\}\mathsf c^2\delta^2 .$$

Differentiating $\ln f$ gives

$$\frac{f'}f=\frac2\kappa-2d-\frac{2\kappa}{\kappa^2+v_R^2}=-2\ell,\qquad \ell=d-\frac{v_R^2}{\kappa(\kappa^2+v_R^2)} .$$

With $\mathsf c^2\delta^2=(\mathbf n\cdot\mathbf u)^2/(4\kappa^2)$, the orientation-dependent part is $C(k)(\mathbf n\cdot\mathbf u)^2$, where

$$C=\frac{8\nu^2f}{\kappa^2}\,\mathrm{Re}\left\{\frac{i\ell}{D_0^2}-\frac{\bar v+i\kappa}{D_0^3}\right\}.$$

The remaining step is the average over the direction of $\mathbf k$. Using $\langle k_x^2\rangle=\langle k_y^2\rangle=k^2/2$ and $\langle k_xk_y\rangle=0$,

$$\langle(\mathbf n\cdot\mathbf u)^2\rangle=b^2\left[\frac{\alpha^2+\beta^2}2k^2-2n_xn_y\langle(\alpha k_y+\beta k_x)(\alpha k_x+\beta k_y)\rangle\right].$$

The last average is $\alpha\beta k^2$, and $2n_xn_y=\sin2\varphi$. The conductance per area is $(e^2/h)\int d^2k\,T/(2\pi)^2$, so

$$\boxed{G_2=-\frac{e^2}{h}\,\alpha\beta\,b^2\int\frac{k^3C(k)}{2\pi}\,dk}$$

to leading order in the couplings. At [110], $\varphi=45^\circ$ and $G=G_0+G_2$; at $[1\bar10]$, $G=G_0-G_2$. The resistance anisotropy is therefore

$$\frac{R_{[1\bar10]}-R_{[110]}}{R_{[110]}}=\frac{2G_2}{G_0-G_2}\simeq\frac{2G_2}{G_0}.$$

## Limits and sign

The factor $\nu^2$ removes the effect when the two ferromagnet velocities are equal. For large $\ell$ the first term in $C$ dominates unless its factor is close to zero. Since $D_0=v_\uparrow v_\downarrow-\kappa^2+2i\bar v\kappa$,

$$\mathrm{Re}\,\frac i{D_0^2}=\frac{4\bar v\kappa(v_\uparrow v_\downarrow-\kappa^2)}{|D_0|^4}.$$

For $\alpha\beta>0$, $G_2$ is then positive when $\kappa^2>v_\uparrow v_\downarrow$ at the wavevectors that carry the current, and negative in the opposite case. Two numerical solutions show both signs, with the leads of the example and its couplings divided by ten. A barrier of 0.3 eV and 14 nm gives $G_2/G_0=+0.157$ ppm; one of 0.03 eV and 50 nm gives $-1.30$ ppm. Height and thickness both differ here, so the pair demonstrates the reversal and not a trend in either quantity.

The expansion needs $2\delta d=|\mathbf u|d/\kappa\ll1$, because the spin splitting of the decay constant is multiplied by the thickness. It also needs $e^{-2\kappa d}\ll1$.

## Worked example

The parameters are round values: $m_b=0.05\,m_e$, $V=0.3$ eV, $d=8$ nm, $\alpha=0.005$ eV nm. The leads have the free-electron mass and Fermi wavevectors 10, 4 and 12 nm$^{-1}$ for $\uparrow$, $\downarrow$ and $R$. The linear Dresselhaus strength is set from a bulk constant $\gamma=0.03$ eV nm$^3$ by the replacement $k_z^2\to-\kappa_0^2$, with $\kappa_0^2=bV$:

$$b=1.312\ \mathrm{eV^{-1}nm^{-2}},\quad \kappa_0^2=0.3937\ \mathrm{nm^{-2}},\quad \beta=\gamma\kappa_0^2=0.0118\ \mathrm{eV\,nm}.$$

At $k=0$ the reduced lead wavevectors are 0.5, 0.2 and 0.6 nm$^{-1}$, so $\bar v=0.35$ and $\nu=0.15$ nm$^{-1}$. Then

$$D_0=0.1000-0.3937+2i(0.35)(0.6275)=-0.294+0.439i\ \mathrm{nm^{-2}},$$

$\ell=7.24$ nm and $f=5.47\times10^{-5}$ nm$^{-1}$. The two terms in braces are $-23.96$ and $-3.16$ nm$^5$, which gives

$$C(0)=\frac{8(0.15)^2(5.47\times10^{-5})}{0.3937}(-27.12)=-6.79\times10^{-4}\ \mathrm{nm^4}.$$

Without spin-orbit coupling $T(0)=2.71\times10^{-4}$, so $|C|/T=2.50$ nm$^4$ at $k=0$. The transmission-weighted mean of $k^2$ is 0.0881 nm$^{-2}$. Using the $k=0$ ratio throughout would give

$$\frac{G_2}{G_0}\approx(1.312)^2(0.005)(0.0118)(0.0881)(2.50)\approx22\ \mathrm{ppm}.$$

The integral gives $G_0=6.78\times10^{-5}$ S/µm$^2$, $G_2=9.17\times10^{-10}$ S/µm$^2$ and

$$\frac{G_2}{G_0}=13.5\ \mathrm{ppm},\qquad \frac{2G_2}{G_0}=27\ \mathrm{ppm}=0.0027\%.$$

The $k=0$ estimate is too large because the average of $|C|/T$, weighted with $k^3T$, is about 1.5 nm$^4$. An implementation should therefore carry out the integral. Its upper end may be set at the minority wavevector, 4 nm$^{-1}$, where the exponential factor is already smaller than at $k=0$ by about $e^{-55}$.

The expansion parameter is small: at $k=0.30$ nm$^{-1}$, $|\mathbf u|d/\kappa$ is at most about 0.08. The full numerical solution of the same model also gives 13.5 ppm. The fourfold part is about $4\times10^{-6}$ ppm of $G_0$.

## Why the bulk Dresselhaus operator behaves differently

In a zinc-blende barrier the bulk operator is

$$H_D=\gamma[\sigma_xk_x(k_y^2-k_z^2)+\sigma_yk_y(k_z^2-k_x^2)+\sigma_zk_z(k_x^2-k_y^2)],\qquad k_z=-i\partial_z .$$

Replacing $k_z^2$ by $-\kappa_0^2$ gives an approximate decay constant, but it misses the change in the current operator. To see the consequence, define $g=b\gamma$ and

$$S=k_x\sigma_x-k_y\sigma_y,\quad R=k_y\sigma_x-k_x\sigma_y,\quad L=k_xk_y^2\sigma_x-k_yk_x^2\sigma_y .$$

Leave the $\sigma_z$ piece aside for now. The barrier equation is

$$M\psi''=(\kappa^2+b\alpha R+gL)\psi,\qquad M=1-gS,$$

and the quantity continuous at an interface is $M\psi'$, not $\psi'$. For $\psi\propto e^{-Qz}$, first order in the couplings gives

$$Q=\kappa+\frac{g\kappa^2S+b\alpha R+gL}{2\kappa},\qquad P=MQ=\kappa+\frac{-g\kappa^2S+b\alpha R+gL}{2\kappa}.$$

The matrix $Q$ controls decay, while $P$ replaces $Q$ in the matching matrix $X$. The $S$ term has opposite signs in the two.

Write $Q=\kappa+\mathbf q\cdot\boldsymbol\sigma$ and $P=\kappa+\mathbf p\cdot\boldsymbol\sigma$. The part of $T$ proportional to $d$ combines the first-order change of $e^{-2Qd}$, which is $-2d\,\mathbf q\cdot\boldsymbol\sigma$ relative to its leading value, with the first-order change of $X$, which is $-iX_0(\mathbf p\cdot\boldsymbol\sigma)X_0$. Here $X_0=(\bar v+i\kappa-\nu\mathbf n\cdot\boldsymbol\sigma)/D_0$. In the trace

$$\mathrm{Tr}[(\mathbf q\cdot\boldsymbol\sigma)X_0(\mathbf p\cdot\boldsymbol\sigma)X_0]$$

the terms linear in $\nu$ cancel, and the orientation-dependent part is $4\nu^2(\mathbf q\cdot\mathbf n)(\mathbf p\cdot\mathbf n)/D_0^2$. Hence

$$T_{\rm aniso}\simeq32\,d\,f\nu^2\,\mathrm{Re}\left(\frac i{D_0^2}\right)(\mathbf q\cdot\mathbf n)(\mathbf p\cdot\mathbf n).$$

For $\mathbf p=\mathbf q=\mathbf u/(2\kappa)$ this is the large-$d$ part of the earlier result. For the bulk operator, let $R_n$, $S_n$, $L_n$ denote the projections on $\mathbf n$ of the vectors multiplying $\boldsymbol\sigma$. Then

$$(\mathbf q\cdot\mathbf n)(\mathbf p\cdot\mathbf n)=\frac{(b\alpha R_n+gL_n)^2-(g\kappa^2S_n)^2}{4\kappa^2}.$$

The cross term between $R$ and $S$, which produced the $\alpha\beta$ anisotropy above, has cancelled. This relies on $\kappa$ and $\alpha$ being the same along the barrier and at the ferromagnet interface, since $\mathbf q$ samples the whole barrier and $\mathbf p$ the region near the interface. In a tilted barrier the cancellation is incomplete, and for a depth-dependent $\alpha$ it largely fails: with the same mean $\alpha$ confined to the quarter of the barrier next to the ferromagnet, the example gives about 24 ppm with the bulk operator and 33 ppm in the linear model. In the flat barrier, what remains at order $\alpha\gamma$ and proportional to $d$ comes from $L$. Since $\langle R_nL_n\rangle=-(k^4/8)\sin2\varphi$, it is smaller than the linear-model term by a factor $k^2/(4\kappa_0^2)$ at each $k$. Terms that do not grow with $d$ are also left.

The $\sigma_z$ piece contains one $z$ derivative. With $Z=g(k_x^2-k_y^2)\sigma_z$ and the product of $\gamma(z)$ and $k_z$ symmetrized at the interfaces, the barrier equation becomes

$$M\psi''+iZ\psi'=(\kappa^2+b\alpha R+gL)\psi,$$

and the continuous quantity becomes $M\psi'+\tfrac i2Z\psi$.

With the full bulk operator, including its $\sigma_z$ piece, the numerical solution gives $G_2/G_0=-0.20$ ppm instead of $+13.5$ ppm. Setting $\alpha=0$ leaves $-0.38$ ppm, so the part that needs Rashba coupling is only about $+0.18$ ppm. This small value is itself a near cancellation: at order $\alpha\gamma$ the terms containing $L$ give about $+1.2$ ppm and the remaining terms, which do not grow with $d$, about $-1.0$ ppm.

Symmetry explains why the $\alpha=0$ part is allowed. A joint quarter turn of $\mathbf k$ and spin keeps the Rashba term and reverses $\gamma$, so the twofold part is odd in $\gamma$. At second order this leaves $\alpha\gamma$ alone, but at third order $\gamma^3$ and $\alpha^2\gamma$ can enter. Numerically, the twofold part at $\alpha=0$ grows as $\gamma$ to the power 3.00, and it vanishes to rounding accuracy when the $\sigma_z$ piece is removed. The product law remains the lowest-order statement, yet in this example the nominally smaller cubic term is the larger one.

## Use for real junctions

The barrier mass, height and Dresselhaus constant lie in the rough range of zinc-blende semiconductor barriers between metals. The Rashba strength is a chosen value: a bulk Rashba term needs an electric field, and in GaAs this value would take roughly 1 MV/cm, above the bulk breakdown field. Such a field would also drop about 0.8 eV across 8 nm, more than the barrier height, so a flat barrier with uniform Rashba coupling of this size is an idealization. Narrower gaps need less, but their breakdown field is lower too. Anisotropies of some tenths of a percent, as a rough size, have been measured in junctions of this class. The linear model's 0.0027% is far below that, and for uniform $\alpha$ in a flat barrier the bulk operator lowers it further. Spin-orbit coupling localized at the interfaces, absent here, is not subject to the cancellation found above and is a possible source of a larger effect; this calculation does not establish it.

The other corrections were sized within the linear model:

- A field of 0.2 MV/cm drops 0.16 eV across the barrier. At fixed mean height, $\alpha$ and $\beta$, $G_2/G_0$ becomes 11.4 ppm when the barrier is higher at the ferromagnet and 16.0 ppm when it is lower there.
- Image forces lower the middle of the barrier by about 0.01 eV for relative permittivity 13. Lowering the whole barrier by this amount, with $\beta=\gamma\kappa_0^2$ readjusted, leaves 13.5 ppm. The lowering is stronger near the interfaces, which this estimate leaves out; the full image profile, cut off 0.25 to 0.5 nm from the interfaces and at fixed $\beta$, raises the ratio to 15–16 ppm.
- A two-band decay constant with a 1 eV gap reduces the effective height to 0.21 eV. With $\beta$ readjusted in the same way, this change alone gives 12.7 ppm. A consistent two-band treatment also multiplies the barrier mass by 0.7, in $b$ and in the matching. Since $G_2$ contains $b^2$, the ratio then falls much further, to less than half of 13.5 ppm.
- At 77 K thermal averaging, with $\beta$ readjusted in the same way at each energy, raises $G_0$ by 2% and leaves the ratio at 13.5 ppm.

These shifts apply to the linear model only. With the bulk operator, a field makes $\kappa$ vary across the barrier and partly undoes the cancellation. The value $-0.20$ ppm therefore belongs to the flat barrier; a field of 0.2 MV/cm at fixed $\alpha$ moves it to about $-1.3$ ppm when the barrier is higher at the ferromagnet and $+1.3$ ppm when it is lower there, and the image-force profile alone can reverse its sign. For implementation, the boxed formula applies to a flat, thick barrier with $|\mathbf u|d/\kappa\ll1$, when the effective couplings are linear in $\mathbf k$, uniform across the barrier and free of $z$ derivatives. If a coupling contains $k_z^2$, keep the matrix $M$, and for the full bulk operator also the terms in $Z$, in both the barrier equation and the matching conditions, and obtain the twofold part from $N$ equally spaced angles as $G_2=(2/N)\sum_jG(\varphi_j)\sin2\varphi_j$. With $N=16$ over a full turn, the harmonics below the fourteenth other than $\sin2\varphi$ drop out of this sum. The numerical output below lists the values of the worked example and of the main tests.

## Table of computed values

```
barrier mass = 0.050 m_e, height = 0.30 eV
barrier thickness d = 8.0 nm
lead k_up, k_down, k_right = 10.0, 4.0, 12.0 1/nm
lead masses = 1 m_e (free-electron value)
alpha = 0.0050 eV nm, gamma = 0.030 eV nm^3
beta = gamma*kappa0^2 = 0.01181 eV nm
b = 2 m_b/hbar^2 = 1.3123 1/(eV nm^2)
kappa0 = 0.6275 1/nm, 2*kappa0*d = 10.039
at k=0: v_up, v_down, v_R = 0.500, 0.200, 0.600 1/nm
at k=0: v_up*v_down = 0.1000, kappa0^2 = 0.3937 1/nm^2
at k=0: D0 = -0.2937 +0.4392 i 1/nm^2
at k=0: ell = 7.2388 nm, f = 5.4722e-05 1/nm
at k=0: Re[i ell/D0^2] = -23.962 nm^5
at k=0: -Re[(vbar+i kappa)/D0^3] = -3.161 nm^5
at k=0: C = -6.7859e-04 nm^4, T without spin-orbit = 2.7096e-04
transmission-weighted mean k^2 = 0.0881 1/nm^2
G0 formula = 6.7756e-05 S/um^2
resistance-area product 1/G0 = 1.4759e+04 ohm um^2
G2 formula = 9.1669e-10 S/um^2
G2/G0 formula = 13.529 ppm
G2/G0 full solution of model = 13.529 ppm
resistance anisotropy 2*G2/G0 = 27.059 ppm = 0.00271 percent
fourfold cos(4 phi) part G4/G0 = 3.869e-06 ppm
TESTS
closed T, max relative error: d=8 nm 8.2e-05, d=12 nm 6.0e-07
coefficient relative error, d=14 nm, couplings/10: 2.4e-06
largest harmonic/G0, one linear coupling alone (x10): 2.6e-16
forbidden harmonics/G0, both couplings x10: 2.5e-16
twofold power of alpha, beta = 1.0000, 1.0000
fourfold power of alpha, beta = 2.007, 2.038
twofold power of alpha, Rashba in one quarter = 1.0000
low barrier 0.03 eV, d=50 nm, couplings/10: G2/G0 = -1.2973 ppm
high barrier 0.3 eV, d=14 nm, couplings/10: G2/G0 = 0.1565 ppm
cubic Dresselhaus, alpha=0: twofold power of gamma = 2.9995
same without sigma_z piece: twofold part/G0 = 1.8e-16
NEGLECTED EFFECTS: G2/G0 when each is included
full cubic Dresselhaus: -0.200 ppm
full cubic Dresselhaus, alpha=0: -0.381 ppm
field = 0.20 MV/cm, potential drop = 0.160 eV
tilt, higher at ferromagnet: 11.389 ppm
tilt, lower at ferromagnet: 16.006 ppm
relative permittivity = 13.0, mid-barrier image lowering = 0.0096 eV
barrier lowered by that amount: 13.513 ppm
two-band gap = 1.0 eV, effective height = 0.210 eV
two-band decay constant: 12.745 ppm
temperature = 77 K, kT = 0.00664 eV
thermal average: 13.517 ppm, G0 changes by factor 1.0210
over-barrier Boltzmann factor = 2.3e-20
```
